# The Thermal-Conductivity Peak of a Dielectric: Sample Size and Isotope Disorder: a numerical check

```python
"""Thermal-conductivity maximum of a Debye dielectric.

Result under test: at the maximum, 3 p_B = u p_U + p_I, and the height obeys
d ln(kappa_max)/d ln(L) = p_B = [u-(u-1)p_I]/(u+3),
d ln(kappa_max)/d ln(g) = -p_I.
Here u = Theta/(b T); p_B, p_I, p_U are the conductivity-weighted mean
fractions of the scattering rate due to boundaries, isotopes and umklapp.
L: boundary mean free path; g: relative mass variance; v: sound speed.
Rates: v/L, V0 g w^4/(4 pi v^3), B w^2 T exp(-Theta/(b T)).
The one-frequency estimate puts all phonons at w = x_d kB T/hbar.
All quantities are in SI units unless a printed label says otherwise.
"""
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

speed, theta, b_umklapp, B_umklapp = 3000.0, 300.0, 3.0, 5e-19
L_ref = 1e-3
omega_debye = kB * theta / hbar
volume_atom = 6 * np.pi**2 * (speed / omega_debye)**3
nodes, node_weights = np.polynomial.legendre.leggauss(400)


def rates(omega, T, L, g, B=B_umklapp):
    boundary = speed / L + 0 * omega
    isotope = volume_atom * g * omega**4 / (4 * np.pi * speed**3)
    umklapp = B * omega**2 * T * np.exp(-theta / (b_umklapp * T))
    return boundary, isotope, umklapp


def heat_factor(x):
    return (0.5 * x / np.sinh(0.5 * x))**2


def spectrum(T, L, g, B=B_umklapp, cutoff=omega_debye):
    """Conductivity and the three scattering shares, by quadrature in ln(w)."""
    span = np.log(1e5)
    omega = cutoff * np.exp(0.5 * span * (nodes - 1))
    parts = rates(omega, T, L, g, B)
    total = sum(parts)
    density = (kB / (2 * np.pi**2 * speed) * omega**3
               * heat_factor(hbar * omega / (kB * T)) / total
               * node_weights * 0.5 * span)
    kappa = density.sum()
    shares = np.array([(density * part / total).sum() / kappa
                       for part in parts])
    return kappa, shares


def slope(T, L, g):
    step = 1e-4
    up = spectrum(T * np.exp(step), L, g)[0]
    down = spectrum(T * np.exp(-step), L, g)[0]
    return np.log(up / down) / (2 * step)


def peak(L, g):
    log_T = brentq(lambda t: slope(np.exp(t), L, g),
                   np.log(4.0), np.log(100.0), xtol=1e-12)
    T = np.exp(log_T)
    return T, spectrum(T, L, g)[0]


def position_exponents(T, L, g):
    """Responses of ln(T_peak) to ln(L) and ln(g), from derivatives at fixed L, g."""
    step = 1e-3
    hot, cold = T * np.exp(step), T * np.exp(-step)
    curvature = (slope(hot, L, g) - slope(cold, L, g)) / (2 * step)
    share_slope = (spectrum(hot, L, g)[1] - spectrum(cold, L, g)[1]) / (2 * step)
    return -share_slope[0] / curvature, share_slope[1] / curvature + 0.0


# Dominant frequency in the boundary regime, found by direct maximization.
x_dom = brentq(lambda x: x - 4 * np.tanh(x / 2), 1.0, 6.0)
x_direct = minimize_scalar(lambda x: -x**2 * heat_factor(x),
                           bounds=(1, 8), method="bounded").x
assert abs(x_dom - x_direct) < 1e-4


def kappa_one_frequency(T, L, g):
    omega = x_dom * kB * T / hbar
    return (2 * np.pi**2 / 15 * kB * (kB * T / hbar)**3
            / (speed * sum(rates(omega, T, L, g))))


def peak_one_frequency(L, g):
    found = minimize_scalar(
        lambda t: -np.log(kappa_one_frequency(np.exp(t), L, g)),
        bounds=(np.log(2.0), np.log(60.0)), method="bounded",
        options={"xatol": 1e-9})
    return np.exp(found.x)


def lambert_estimates(L):
    G = (L * B_umklapp * x_dom**2 * (kB / hbar)**2
         * (theta / b_umklapp)**3 / speed)
    u_cross = 3 * lambertw(G**(1 / 3) / 3).real
    u_peak = 2 * lambertw(np.sqrt(G / 3) / 2).real
    return G, u_cross, u_peak


# Conductivity integral against an explicit sum over plane-wave modes.
n_side = 40
axis = np.arange(-n_side, n_side + 1) * omega_debye / speed / n_side
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
k_norm = np.sqrt(kx**2 + ky**2 + kz**2)
inside = (k_norm > 0) & (k_norm <= omega_debye / speed)
k_mode, kx_mode = k_norm[inside], kx[inside]
T_sum, g_sum = 17.0, 1e-5
w_mode = speed * k_mode
mode_sum = 3 * np.sum(kB * heat_factor(hbar * w_mode / (kB * T_sum))
                      * (speed * kx_mode / k_mode)**2
                      / sum(rates(w_mode, T_sum, L_ref, g_sum)))
mode_sum *= (axis[1] - axis[0])**3 / (2 * np.pi)**3
kappa_sum = spectrum(T_sum, L_ref, g_sum)[0]
# The finite spacing of the mode grid limits the agreement.
assert abs(mode_sum / kappa_sum - 1) < 5e-3

# Golden rule for mass disorder against exact reflection by one heavy atom
# in a chain with unit mass, spring constant and spacing.
mass_change = 0.01
for q in (0.3, 1.0, 2.0):
    w_chain = 2 * np.sin(q / 2)
    v_chain = np.cos(q / 2)
    phase = np.exp(1j * q)
    onsite = 2 - (1 + mass_change) * w_chain**2
    # Unknowns: reflected and transmitted amplitudes.
    matrix = np.array([[1, -1], [-phase, onsite - phase]])
    reflected = np.linalg.solve(matrix, np.array([-1, 1 / phase]))[0]
    states_per_atom = 1 / (np.pi * v_chain)
    golden_rate = np.pi / 2 * mass_change**2 * w_chain**2 * states_per_atom
    # Half of the golden-rule rate is backward scattering in one dimension.
    predicted = 0.5 * golden_rate / v_chain
    # Higher orders in the mass change are neglected by the golden rule.
    assert abs(abs(reflected)**2 / predicted - 1) < 0.03
# The same rule with the Debye density of states gives the rate used here.
w_test = 0.1 * omega_debye
debye_states = volume_atom * w_test**2 / (2 * np.pi**2 * speed**3)
iso_golden = np.pi / 2 * 1e-4 * w_test**2 * debye_states
assert abs(iso_golden / rates(w_test, 20.0, L_ref, 1e-4)[1] - 1) < 1e-10

# Closed forms against a numerical crossing and a numerical maximum.
sizes = (1e-4, 1e-3, 1e-2)
for L in sizes:
    G, u_cross, u_peak = lambert_estimates(L)

    def rate_difference(T):
        parts = rates(x_dom * kB * T / hbar, T, L, 0.0)
        return np.log(parts[2] / parts[0])
    T_cross_direct = brentq(rate_difference, 3.0, 90.0)
    assert abs(theta / (b_umklapp * u_cross) / T_cross_direct - 1) < 1e-7
    T_direct = peak_one_frequency(L, 0.0)
    assert abs(theta / (b_umklapp * u_peak) / T_direct - 1) < 1e-5
    shift = 0.01
    exponent_direct = np.log(peak_one_frequency(L * np.exp(shift), 0.0)
                             / peak_one_frequency(L * np.exp(-shift), 0.0)
                             ) / (2 * shift)
    assert abs(exponent_direct + 1 / (u_peak + 2)) < 1e-3

# Maximum condition and all exponents against independently located maxima.
disorders = (0.0, 1e-6, 1e-5, 1e-4, 1e-3)
cases = [(L, 0.0) for L in sizes] + [(L_ref, g) for g in disorders[1:]]
cases += [(1e-4, 1e-3), (1e-2, 1e-3)]
results = {}
for L, g in cases:
    T_peak, height = peak(L, g)
    p_B, p_I, p_U = spectrum(T_peak, L, g)[1]
    u = theta / (b_umklapp * T_peak)
    # The finite Debye cutoff gives a small correction to this condition.
    assert abs(3 * p_B - u * p_U - p_I) < 0.02
    dT_dL, dT_dg = position_exponents(T_peak, L, g)
    shift = 0.02
    T_up, k_up = peak(L * np.exp(shift), g)
    T_dn, k_dn = peak(L * np.exp(-shift), g)
    size_exponent = np.log(k_up / k_dn) / (2 * shift)
    assert abs(size_exponent - p_B) < 1e-3
    assert abs(size_exponent - (u - (u - 1) * p_I) / (u + 3)) < 0.01
    assert abs(np.log(T_up / T_dn) / (2 * shift) - dT_dL) < 2e-3
    if g > 0:
        T_up, k_up = peak(L, g * np.exp(shift))
        T_dn, k_dn = peak(L, g * np.exp(-shift))
        assert abs(np.log(k_up / k_dn) / (2 * shift) + p_I) < 1e-3
        assert abs(np.log(T_up / T_dn) / (2 * shift) - dT_dg) < 2e-3
    results[L, g] = (T_peak, height, u, p_B, p_I, p_U, dT_dL, dT_dg)


def plateau(L, g):
    w0 = (4 * np.pi * speed**4 / (L * volume_atom * g))**0.25
    return w0, kB * L * w0**3 / (4 * np.sqrt(2) * np.pi * speed**2)


# Strong-disorder plateau: umklapp absent, cutoff and temperature very high.
for L, g in ((1e-3, 1e-3), (1e-2, 1e-4)):
    w0, kappa_plateau = plateau(L, g)
    kappa_hot, shares_hot = spectrum(1000 * hbar * w0 / kB, L, g,
                                     B=0.0, cutoff=2000 * w0)
    assert abs(kappa_hot / kappa_plateau - 1) < 5e-3
    assert np.allclose(shares_hot, [0.25, 0.75, 0.0], atol=5e-3)
no_umklapp = [spectrum(T, L_ref, 1e-3, B=0.0)[0] for T in np.arange(3, 150, 3.0)]
assert np.all(np.diff(no_umklapp) > 0)
for (L, g), row in results.items():
    if g > 0:
        assert row[1] < plateau(L, g)[1]

# Quality of the simple estimates in the pure reference crystal.
G_ref, u_cross, u_peak = lambert_estimates(L_ref)
T_cross = theta / (b_umklapp * u_cross)
T_simple = theta / (b_umklapp * u_peak)
kappa_cross = kappa_one_frequency(T_cross, L_ref, 0.0)
kappa_simple = kappa_one_frequency(T_simple, L_ref, 0.0)
T_full, kappa_full, u_full = results[L_ref, 0.0][:3]
assert abs(T_cross / T_full - 1) < 0.15
assert abs(T_simple / T_full - 1) < 0.06
assert abs(kappa_simple / kappa_full - 1) < 0.25
assert abs(results[L_ref, 0.0][6] * (u_peak + 2) + 1) < 0.20
# One frequency fails for the peak position under strong disorder.
T_simple_dirty = peak_one_frequency(L_ref, 1e-3)
assert results[L_ref, 1e-3][0] > 1.5 * T_simple_dirty

g_half = np.exp(brentq(lambda s: peak(L_ref, np.exp(s))[1] / kappa_full - 0.5,
                       np.log(1e-7), np.log(1e-3)))

print(f"sound speed v = {speed:.0f} m/s")
print(f"Debye temperature = {theta:.0f} K; b = {b_umklapp:.0f}")
print(f"umklapp coefficient B = {B_umklapp:.1e} s/K")
print(f"volume per atom V0 = {volume_atom:.3e} m^3")
print(f"dominant x_d = {x_dom:.4f}")
print(f"reference L = {L_ref*1e3:.1f} mm; v/L = {speed/L_ref:.3e} 1/s")
print(f"G at reference L = {G_ref:.4e}")
print(f"crossing: u = {u_cross:.3f}, T = {T_cross:.2f} K")
print(f"one-frequency kappa at crossing = {kappa_cross:.0f} W/(m K)")
print(f"one-frequency peak: u = {u_peak:.3f}, T = {T_simple:.2f} K")
print(f"one-frequency peak rate ratio U/B = {3/u_peak:.3f}")
print(f"one-frequency peak height = {kappa_simple:.0f} W/(m K)")
print(f"one-frequency exponents: height {u_peak/(u_peak+3):.3f}, "
      f"T {-1/(u_peak+2):.3f}")
print(f"full-spectrum peak: u = {u_full:.3f}, T = {T_full:.2f} K")
print(f"full-spectrum peak height = {kappa_full:.0f} W/(m K)")
print(f"mode sum / integral at {T_sum:.0f} K = {mode_sum/kappa_sum:.5f}")
print("Pure crystal, temperatures in K:")
for L in sizes:
    _, uc, up = lambert_estimates(L)
    print(f"L={L*1e3:.1f} mm: crossing {theta/b_umklapp/uc:.2f}, "
          f"one-freq {theta/b_umklapp/up:.2f}, full {results[L,0.0][0]:.2f}")
print("Pure crystal, full-spectrum height and local L exponents:")
for L in sizes:
    row = results[L, 0.0]
    print(f"L={L*1e3:.1f} mm: {row[1]:.0f} W/(m K); "
          f"height {row[3]:.3f}, T {row[6]:.3f}")
print("Isotope scan at L = 1 mm, full spectrum:")
for g in disorders:
    row = results[L_ref, g]
    print(f"g={g:.0e}: T={row[0]:.2f} K, kappa={row[1]:.0f} W/(m K)")
print("Shares p_B, p_I, p_U and d ln T_peak/d ln g:")
for g in disorders:
    row = results[L_ref, g]
    print(f"g={g:.0e}: {row[3]:.3f}, {row[4]:.3f}, {row[5]:.3f}; {row[7]:.4f}")
print(f"g that halves the pure peak at 1 mm = {g_half:.3e}")
print("Size scan at g = 1e-3, full spectrum, local L exponents:")
for L in sizes:
    row = results[L, 1e-3]
    print(f"L={L*1e3:.1f} mm: T={row[0]:.2f} K, {row[1]:.0f} W/(m K); "
          f"height {row[3]:.3f}, T {row[6]:.3f}")
w0_ref, plateau_ref = plateau(L_ref, 1e-3)
print(f"g=1e-3, L=1 mm: hbar w0/kB = {hbar*w0_ref/kB:.2f} K")
print(f"g=1e-3, L=1 mm: plateau bound = {plateau_ref:.0f} W/(m K)")
print(f"g=1e-3, L=1 mm: one-frequency peak T = {T_simple_dirty:.2f} K")
print("PASS")
```

Output:

```
sound speed v = 3000 m/s
Debye temperature = 300 K; b = 3
umklapp coefficient B = 5.0e-19 s/K
volume per atom V0 = 2.639e-29 m^3
dominant x_d = 3.8300
reference L = 1.0 mm; v/L = 3.000e+06 1/s
G at reference L = 4.1905e+04
crossing: u = 5.519, T = 18.12 K
one-frequency kappa at crossing = 13476 W/(m K)
one-frequency peak: u = 5.971, T = 16.75 K
one-frequency peak rate ratio U/B = 0.502
one-frequency peak height = 14165 W/(m K)
one-frequency exponents: height 0.666, T -0.125
full-spectrum peak: u = 5.998, T = 16.67 K
full-spectrum peak height = 12612 W/(m K)
mode sum / integral at 17 K = 0.99918
Pure crystal, temperatures in K:
L=0.1 mm: crossing 24.36, one-freq 23.16, full 23.64
L=1.0 mm: crossing 18.12, one-freq 16.75, full 16.67
L=10.0 mm: crossing 14.13, one-freq 12.90, full 12.71
Pure crystal, full-spectrum height and local L exponents:
L=0.1 mm: 2966 W/(m K); height 0.586, T -0.174
L=1.0 mm: 12612 W/(m K); height 0.667, T -0.132
L=10.0 mm: 62759 W/(m K); height 0.724, T -0.105
Isotope scan at L = 1 mm, full spectrum:
g=0e+00: T=16.67 K, kappa=12612 W/(m K)
g=1e-06: T=17.16 K, kappa=11098 W/(m K)
g=1e-05: T=18.27 K, kappa=7224 W/(m K)
g=1e-04: T=20.03 K, kappa=2958 W/(m K)
g=1e-03: T=22.28 K, kappa=832 W/(m K)
Shares p_B, p_I, p_U and d ln T_peak/d ln g:
g=0e+00: 0.667, 0.000, 0.333; 0.0000
g=1e-06: 0.606, 0.098, 0.295; 0.0186
g=1e-05: 0.495, 0.286, 0.219; 0.0349
g=1e-04: 0.385, 0.481, 0.135; 0.0439
g=1e-03: 0.316, 0.609, 0.075; 0.0479
g that halves the pure peak at 1 mm = 1.557e-05
Size scan at g = 1e-3, full spectrum, local L exponents:
L=0.1 mm: T=31.80 K, 400 W/(m K); height 0.318, T -0.178
L=1.0 mm: T=22.28 K, 832 W/(m K); height 0.316, T -0.134
L=10.0 mm: T=16.93 K, 1699 W/(m K); height 0.303, T -0.106
g=1e-3, L=1 mm: hbar w0/kB = 19.04 K
g=1e-3, L=1 mm: plateau bound = 1336 W/(m K)
g=1e-3, L=1 mm: one-frequency peak T = 6.54 K
PASS
```
